# Reciprocal Path Lengths for Ions Slowing Down in a Compound: a program that tests the result

```python
"""
Result under test: for additive stopping S(E) = sum_i s_i(E), the path length
R = int dE/S and the reciprocal-sum estimate R* (1/R* = sum_i 1/R_i, with
R_i = int dE/s_i) obey
    R* - R = int sum_i (p_i - phi_i)^2 / s_i dE >= 0,
with p_i = R*/R_i and phi_i = s_i/S; it is zero only for proportional s_i.
s_i: stopping by element i at its partial density in the compound.
Example: boron ions in WSi2. Energies in eV, lengths in nm.
Nuclear stopping: classical scattering in the universal (ZBL) potential.
Electronic stopping: Lindhard-Scharff formula.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
AMU_IN_ME = const.atomic_mass / const.m_e
E2 = HARTREE * BOHR                      # e^2/(4 pi eps0) in eV nm
rng = np.random.default_rng(7)


# ---------- path lengths ----------
def reciprocal_rule(curves, e_low, e_high, n_nodes=400):
    """Quadrature in ln E of all quantities in the reciprocal rule."""
    x, w = np.polynomial.legendre.leggauss(n_nodes)
    half = 0.5 * np.log(e_high / e_low)
    energy = np.exp(np.log(e_low) + half * (x + 1))
    weight = w * half * energy
    s = np.array([c(energy) for c in curves])
    total = s.sum(axis=0)
    share = s / total
    r_i = (weight / s).sum(axis=1)
    estimate = 1 / (1 / r_i).sum()
    p = estimate / r_i
    path = (weight / total).sum()
    identity = (weight * ((p[:, None] - share) ** 2 / s).sum(axis=0)).sum()
    mean = (weight / total * share).sum(axis=1) / path
    var = (weight / total * (share - mean[:, None]) ** 2).sum(axis=1) / path
    return SimpleNamespace(r_i=r_i, estimate=estimate, p=p, path=path,
                           identity=identity, spread=(var / mean).sum())


def path_by_slowing_down(curves, e_low, e_high, s_max):
    """Integrate dE/ds = -S(E) until E = e_low; return the distance."""
    def rate(s, y):
        energy = np.exp(y[0])
        return [-float(sum(c(energy) for c in curves)) / energy]

    def stopped(s, y):
        return y[0] - np.log(e_low)
    stopped.terminal = True
    sol = solve_ivp(rate, (0, s_max), [np.log(e_high)], method="DOP853",
                    events=stopped, rtol=1e-10, atol=1e-11)
    return sol.t_events[0][0]


# Random curves: inequality and identity against the slowing-down equation
for trial in range(20):
    curves = []
    for k in range(2 + trial % 4):
        amp, freq, phase = rng.uniform([0.2, 1, 0], [1.2, 6, 6])
        curves.append(lambda e, a=amp, f=freq, q=phase:
                      np.exp(a * np.sin(f * e + q)))
    res = reciprocal_rule(curves, 0.1, 1.0)
    r_ode = path_by_slowing_down(curves, 0.1, 1.0, 10 * res.estimate)
    assert res.estimate > r_ode
    assert abs(res.estimate - r_ode - res.identity) < 1e-7 * r_ode


# Proportional curves are exact; a small departure costs second order
def perturbed(delta):
    return [lambda e: 1.0 * (1 + e**2) * (1 + delta * np.sin(5 * e)),
            lambda e: 2.5 * (1 + e**2) * (1 + delta * np.cos(3 * e)),
            lambda e: 0.7 * (1 + e**2)]


same = reciprocal_rule(perturbed(0.0), 0.1, 1.0)
same_ode = path_by_slowing_down(perturbed(0.0), 0.1, 1.0, 10 * same.estimate)
assert abs(same.estimate / same_ode - 1) < 1e-8
near = reciprocal_rule(perturbed(0.02), 0.1, 1.0)
near_excess = near.estimate / near.path - 1
assert near_excess > 0 and abs(near_excess / near.spread - 1) < 0.05

# Hand check: s_1 = 1 and s_2 = sqrt(E) on (0, 1)
hand_path = quad(lambda e: 1 / (1 + np.sqrt(e)), 0, 1)[0]
hand_r2 = quad(lambda e: 1 / np.sqrt(e), 0, 1)[0]
hand_estimate = 1 / (1 + 1 / hand_r2)
assert abs(hand_path - 2 * (1 - np.log(2))) < 1e-8
assert abs(hand_estimate - 2 / 3) < 1e-8


# ---------- classical scattering ----------
def universal(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


def scattering_angle(eps, beta, screening, n_nodes=48):
    """Centre-of-mass angle; eps reduced energy, beta = b/screening length."""
    eps, beta = np.broadcast_arrays(eps, beta)
    low = np.maximum(beta, 1e-12)
    high = 1.01 * (beta + 1 / eps)
    for _ in range(75):                  # distance of closest approach
        mid = 0.5 * (low + high)
        outside = 1 - screening(mid) / (eps * mid) - (beta / mid) ** 2 > 0
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    closest = high
    x, w = np.polynomial.legendre.leggauss(n_nodes)
    t, w = 0.5 * (x + 1), 0.5 * w
    u = 1 - t**2
    r = closest[..., None] / u
    g = (1 - screening(r) / (eps[..., None] * r)
         - ((beta / closest)[..., None] * u) ** 2)
    integral = (w * 2 * t / np.sqrt(np.maximum(g, 1e-30))).sum(axis=-1)
    return np.pi - 2 * beta / closest * integral


eps_t = np.array([0.01, 0.1, 1.0, 10.0])[:, None]
beta_t = np.array([0.05, 0.5, 2.0, 8.0])[None, :]
coulomb = scattering_angle(eps_t, beta_t, lambda x: np.ones_like(x))
assert np.allclose(np.sin(coulomb / 2) ** 2,
                   1 / (1 + (2 * eps_t * beta_t) ** 2), atol=1e-6)
assert np.allclose(scattering_angle(eps_t, beta_t, universal),
                   scattering_angle(eps_t, beta_t, universal, 96), atol=1e-3)

# ---------- boron on each element ----------
Z_ION, M_ION = 5, 11.009
B_MAX = 0.25                             # largest impact parameter, nm
E_GRID = np.geomspace(30.0, 1.3e5, 80)
V_GRID = np.linspace(0, 1, 201)          # v = sqrt(b / B_MAX)


def element(z, mass):
    a = 0.8854 * BOHR / (Z_ION**0.23 + z**0.23)
    eps = a * mass * E_GRID / ((M_ION + mass) * Z_ION * z * E2)
    theta = scattering_angle(eps[:, None], (B_MAX * V_GRID**2 / a)[None, :],
                             universal)
    gamma = 4 * M_ION * mass / (M_ION + mass) ** 2
    transfer = gamma * E_GRID[:, None] * np.sin(theta / 2) ** 2
    s_n = simpson(4 * np.pi * B_MAX**2 * V_GRID**3 * transfer,
                  x=V_GRID, axis=1)
    spline = CubicSpline(np.log(E_GRID), np.log(s_n))
    v_factor = np.sqrt(2 / (HARTREE * M_ION * AMU_IN_ME))
    k_e = (8 * np.pi * E2 * BOHR * Z_ION ** (7 / 6) * z
           / (Z_ION ** (2 / 3) + z ** (2 / 3)) ** 1.5 * v_factor)
    return SimpleNamespace(mass=mass, theta=theta, gamma=gamma, k_e=k_e,
                           nuclear=lambda e: np.exp(spline(np.log(e))))


def density(rho, molar_mass, atoms=1):
    """Atoms per nm^3 from g/cm^3 and g/mol."""
    return atoms * rho / molar_mass * const.N_A * 1e-21


def stopping_curves(parts, densities, f_nuc=1.0, f_el=1.0):
    return [lambda e, q=q, n=n: n * (f_nuc * q.nuclear(e)
                                     + f_el * q.k_e * np.sqrt(e))
            for q, n in zip(parts, densities)]


W, SI, O = element(74, 183.84), element(14, 28.0855), element(8, 15.999)
RHO_WSI2, RHO_W, RHO_SI, RHO_SIO2 = 9.3, 19.3, 2.33, 2.2
E0, E_CUT = 30e3, 50.0
parts = [W, SI]
m_wsi2 = W.mass + 2 * SI.mass
n_part = np.array([density(RHO_WSI2, m_wsi2), density(RHO_WSI2, m_wsi2, 2)])
n_pure = np.array([density(RHO_W, W.mass), density(RHO_SI, SI.mass)])
curves = stopping_curves(parts, n_part)
main = reciprocal_rule(curves, E_CUT, E0)
r_true = path_by_slowing_down(curves, E_CUT, E0, 10 * main.estimate)
excess = main.estimate - r_true
assert excess > 0
assert abs(excess - main.identity) < 2e-3 * excess + 1e-6 * r_true

# Pure-solid paths, computed directly, with and without density weights
pure = reciprocal_rule(stopping_curves(parts, n_pure), E_CUT, E0).r_i
weighted = 1 / (n_part / n_pure / pure).sum()
unweighted = 1 / (1 / pure).sum()
assert abs(weighted / main.estimate - 1) < 1e-9
assert unweighted < r_true

# Growth of the excess with implant energy
h = 0.01


def excess_at(e):
    r = reciprocal_rule(curves, E_CUT, e)
    return r.estimate - r.path


slope = (excess_at(E0 * (1 + h)) - excess_at(E0 * (1 - h))) / (2 * h * E0)
s_top = np.array([float(c(E0)) for c in curves])
slope_formula = ((main.p - s_top / s_top.sum()) ** 2 / s_top).sum()
assert abs(slope / slope_formula - 1) < 1e-2

# Excess with only one kind of stopping, and with stronger electronic stopping
only_el = reciprocal_rule(stopping_curves(parts, n_part, 0, 1), E_CUT, E0)
only_nuc = reciprocal_rule(stopping_curves(parts, n_part, 1, 0), E_CUT, E0)
assert abs(only_el.estimate / only_el.path - 1) < 1e-10
assert only_nuc.estimate > only_nuc.path
more_el = reciprocal_rule(stopping_curves(parts, n_part, 1, 1.5), E_CUT, E0)

# Silicon dioxide for comparison
m_sio2 = SI.mass + 2 * O.mass
oxide = reciprocal_rule(
    stopping_curves([SI, O], [density(RHO_SIO2, m_sio2),
                              density(RHO_SIO2, m_sio2, 2)]), E_CUT, E0)


# Failure of additivity: electronic stopping of the compound scaled by 1 - c
def path_bonded(c):
    return reciprocal_rule(stopping_curves(parts, n_part, 1, 1 - c),
                           E_CUT, E0).path


c_cancel = brentq(lambda c: path_bonded(c) - main.estimate, 0, 0.9)

# ---------- Monte Carlo: discrete losses and deflections ----------
n_total = n_part.sum()
STEP = 1 / (n_total * np.pi * B_MAX**2)  # one collision per step
theta_table = np.array([W.theta, SI.theta])
gammas = np.array([W.gamma, SI.gamma])
mass_ratio = M_ION / np.array([W.mass, SI.mass])
k_total = n_part[0] * W.k_e + n_part[1] * SI.k_e
d_log = np.log(E_GRID[1] / E_GRID[0])


def collide(energy):
    """Random collision: energy transfer and cosine of laboratory angle."""
    kind = (rng.random(energy.size) > n_part[0] / n_total).astype(int)
    fe = np.clip(np.log(energy / E_GRID[0]) / d_log, 0, E_GRID.size - 1.001)
    fv = rng.random(energy.size) ** 0.25 * (V_GRID.size - 1.001)
    i, j = fe.astype(int), fv.astype(int)
    a, b = fe - i, fv - j
    theta = ((1 - a) * ((1 - b) * theta_table[kind, i, j]
                        + b * theta_table[kind, i, j + 1])
             + a * ((1 - b) * theta_table[kind, i + 1, j]
                    + b * theta_table[kind, i + 1, j + 1]))
    mu, c = mass_ratio[kind], np.cos(theta)
    cos_lab = (mu + c) / np.sqrt(1 + 2 * mu * c + mu**2)
    return gammas[kind] * energy * np.sin(theta / 2) ** 2, cos_lab


loss = collide(np.full(300000, 1000.0))[0] / STEP
nuclear_1kev = float(n_part[0] * W.nuclear(1e3) + n_part[1] * SI.nuclear(1e3))
loss_error = loss.std() / np.sqrt(loss.size)
assert abs(loss.mean() - nuclear_1kev) < 5 * loss_error + 0.01 * nuclear_1kev

N_IONS = 4000
energy, cosine = np.full(N_IONS, E0), np.ones(N_IONS)
depth, path = np.zeros(N_IONS), np.zeros(N_IONS)
crossed = np.zeros(N_IONS, bool)
alive = np.arange(N_IONS)
while alive.size:
    e, cz = energy[alive], cosine[alive]
    depth[alive] += STEP * cz
    path[alive] += STEP
    crossed[alive] |= depth[alive] < 0
    e = e - STEP * k_total * np.sqrt(e)
    transfer, cos_lab = collide(e)
    sin_lab = np.sqrt(np.maximum(0, 1 - cos_lab**2))
    azimuth = 2 * np.pi * rng.random(e.size)
    cz = cz * cos_lab + np.sqrt(np.maximum(0, 1 - cz**2)) * sin_lab \
        * np.cos(azimuth)
    energy[alive], cosine[alive] = e - transfer, np.clip(cz, -1, 1)
    alive = alive[energy[alive] > E_CUT]

# ---------- printed numbers ----------
print(f"hand check: R = {hand_path:.5f}, R* = {hand_estimate:.5f}, "
      f"excess = {100*(hand_estimate/hand_path-1):.2f} %")
print(f"small-spread test: excess = {near_excess:.4e}, "
      f"variance law = {near.spread:.4e}")
print(f"ion B, mass {M_ION} u, E0 = {E0/1e3:.0f} keV, Ec = {E_CUT:.0f} eV")
print(f"rough densities WSi2, W, Si, SiO2: {RHO_WSI2}, {RHO_W}, {RHO_SI}, "
      f"{RHO_SIO2} g/cm3")
print(f"partial densities in WSi2: W {n_part[0]:.2f}, "
      f"Si {n_part[1]:.2f} atoms/nm3")
print(f"pure-solid densities: W {n_pure[0]:.2f}, Si {n_pure[1]:.2f} atoms/nm3")
print(f"largest impact parameter = {B_MAX} nm")
for e in (E_CUT, 1e3, 1e4, E0):
    s = np.array([float(c(e)) for c in curves])
    nuc = float(n_part[0] * W.nuclear(e) + n_part[1] * SI.nuclear(e))
    print(f"E = {e/1e3:5.2f} keV: s_W = {s[0]:.1f}, s_Si = {s[1]:.1f} eV/nm, "
          f"W share = {s[0]/s.sum():.4f}, nuclear part = {nuc/s.sum():.3f}")
print(f"constituent paths: R_W = {main.r_i[0]:.2f} nm, "
      f"R_Si = {main.r_i[1]:.2f} nm")
print(f"constants p_W = {main.p[0]:.4f}, p_Si = {main.p[1]:.4f}")
print(f"true path R = {r_true:.3f} nm")
print(f"reciprocal estimate R* = {main.estimate:.3f} nm")
print(f"excess R*-R = {excess:.4f} nm = {100*excess/r_true:.3f} %")
print(f"excess from the identity = {main.identity:.4f} nm")
print(f"excess from the variance law = {100*main.spread:.3f} %")
print(f"pure-solid paths: W {pure[0]:.2f} nm, Si {pure[1]:.2f} nm")
print(f"density-weighted reciprocal sum = {weighted:.3f} nm")
print(f"unweighted reciprocal sum = {unweighted:.2f} nm")
print(f"slope of excess at E0: difference {slope*1e3:.5f}, "
      f"formula {slope_formula*1e3:.5f} nm/keV")
for e in (1e4, 3e4, 1e5):
    r = reciprocal_rule(curves, E_CUT, e)
    print(f"E0 = {e/1e3:.0f} keV: R = {r.path:.2f} nm, excess = "
          f"{r.estimate-r.path:.4f} nm = {100*(r.estimate/r.path-1):.3f} %")
print(f"nuclear stopping only: excess = "
      f"{100*(only_nuc.estimate/only_nuc.path-1):.3f} %")
print(f"electronic stopping only: |excess| below 1e-8 %: "
      f"{abs(only_el.estimate/only_el.path-1) < 1e-10}")
print(f"electronic stopping x 1.5: R = {more_el.path:.2f} nm, excess = "
      f"{100*(more_el.estimate/more_el.path-1):.3f} %")
print(f"SiO2 at E0: R = {oxide.path:.2f} nm, excess = "
      f"{100*(oxide.estimate/oxide.path-1):.4f} %")
print(f"electronic reduction that cancels the excess = {100*c_cancel:.2f} %")
print(f"R with compound electronic stopping -10 %: {path_bonded(0.1):.2f} nm, "
      f"+10 %: {path_bonded(-0.1):.2f} nm")
print(f"Monte Carlo, {N_IONS} ions: mean path = {path.mean():.2f} +- "
      f"{path.std()/np.sqrt(N_IONS):.2f} nm, spread = {path.std():.2f} nm")
print(f"Monte Carlo: mean depth (unbounded medium) = {depth.mean():.2f} +- "
      f"{depth.std()/np.sqrt(N_IONS):.2f} nm, spread = {depth.std():.2f} nm")
print(f"Monte Carlo: ions that recross the entry plane = "
      f"{100*crossed.mean():.1f} %")
print(f"Monte Carlo nuclear loss at 1 keV = {loss.mean():.1f} +- "
      f"{loss_error:.1f}, quadrature {nuclear_1kev:.1f} eV/nm")
print("tests ok")
```

Output:

```
hand check: R = 0.61371, R* = 0.66667, excess = 8.63 %
small-spread test: excess = 2.8255e-05, variance law = 2.8347e-05
ion B, mass 11.009 u, E0 = 30 keV, Ec = 50 eV
rough densities WSi2, W, Si, SiO2: 9.3, 19.3, 2.33, 2.2 g/cm3
partial densities in WSi2: W 23.33, Si 46.67 atoms/nm3
pure-solid densities: W 63.22, Si 49.96 atoms/nm3
largest impact parameter = 0.25 nm
E =  0.05 keV: s_W = 8.7, s_Si = 33.7 eV/nm, W share = 0.2051, nuclear part = 0.825
E =  1.00 keV: s_W = 35.1, s_Si = 94.8 eV/nm, W share = 0.2702, nuclear part = 0.744
E = 10.00 keV: s_W = 78.9, s_Si = 134.5 eV/nm, W share = 0.3697, nuclear part = 0.508
E = 30.00 keV: s_W = 110.7, s_Si = 157.8 eV/nm, W share = 0.4123, nuclear part = 0.322
constituent paths: R_W = 398.97 nm, R_Si = 223.27 nm
constants p_W = 0.3588, p_Si = 0.6412
true path R = 141.518 nm
reciprocal estimate R* = 143.156 nm
excess R*-R = 1.6381 nm = 1.158 %
excess from the identity = 1.6381 nm
excess from the variance law = 1.021 %
pure-solid paths: W 147.26 nm, Si 208.56 nm
density-weighted reciprocal sum = 143.156 nm
unweighted reciprocal sum = 86.31 nm
slope of excess at E0: difference 0.04388, formula 0.04388 nm/keV
E0 = 10 keV: R = 59.05 nm, excess = 0.5365 nm = 0.909 %
E0 = 30 keV: R = 141.52 nm, excess = 1.6381 nm = 1.158 %
E0 = 100 keV: R = 354.63 nm, excess = 3.2334 nm = 0.912 %
nuclear stopping only: excess = 1.391 %
electronic stopping only: |excess| below 1e-8 %: True
electronic stopping x 1.5: R = 113.65 nm, excess = 0.989 %
SiO2 at E0: R = 179.92 nm, excess = 0.0651 %
electronic reduction that cancels the excess = 2.30 %
R with compound electronic stopping -10 %: 148.97 nm, +10 %: 134.83 nm
Monte Carlo, 4000 ions: mean path = 139.21 +- 0.39 nm, spread = 24.90 nm
Monte Carlo: mean depth (unbounded medium) = 49.89 +- 0.59 nm, spread = 37.52 nm
Monte Carlo: ions that recross the entry plane = 13.0 %
Monte Carlo nuclear loss at 1 keV = 95.6 +- 1.1, quadrature 96.7 eV/nm
tests ok
```
